# Resistivity times mean free path, and metals for narrow interconnects: a numerical check

```python
"""
Result under test: for electrons with mean free path lam on a Fermi surface
of area S per spin, one third of the trace of the conductivity tensor is
    sigma = e^2 S <lam> / (12 pi^3 hbar),  so  rho*<lam> = 12 pi^3 hbar/(e^2 S),
with <lam> the area-weighted mean. In a round wire of diameter d, if electrons
leave the diffuse wall with no memory of the field, the orientation-averaged
conductivity is sigma*F(d/lam), and the wire resistivity tends to rho*lam/d
when d << lam. This wall rule is an approximation: in a non-cubic crystal even
a thick wire, if tilted to the crystal axes, conducts less than it gives.
Symbols: kappa = d/lam, p = wall specularity, refl = grain-boundary reflection.
Model tests use atomic units; the example uses nm and micro-ohm cm.
Areas for Ru and Co, resistivities and liner thicknesses are rough inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import jv

pi = np.pi
nodes, weights = np.polynomial.legendre.leggauss(120)
angle = (nodes + 1) * pi / 4          # quadrature on (0, pi/2)
angle_w = weights * pi / 4


# ---------- bulk: zone sum against triangulated area ----------
def zone_sum(hops, e_f, path=lambda speed: 1.0, n=100, width=0.1):
    """Diagonal conductivity per spin from the smeared Brillouin-zone sum."""
    k = (np.arange(n) + 0.5) * pi / n
    grid = np.meshgrid(k, k, k, indexing="ij", sparse=True)
    energy = sum(-2 * t * np.cos(q) for t, q in zip(hops, grid))
    vel = [2 * t * np.sin(q) for t, q in zip(hops, grid)]
    speed = np.sqrt(sum(v**2 for v in vel))
    x = (energy - e_f) / width
    delta = np.exp(-x**2) * (1.5 - x**2) / (np.sqrt(pi) * width)
    common = delta * path(speed) / speed
    return np.array([np.sum(common * v**2) for v in vel]) / n**3


def fermi_facets(hops, e_f, n=150):
    """Triangles of one octant of the closed surface: areas, normals, centres."""
    a = np.linspace(0, pi / 2, n + 1)
    th, ph = np.meshgrid(a, a, indexing="ij")
    ray = np.stack([np.sin(th) * np.cos(ph), np.sin(th) * np.sin(ph),
                    np.cos(th)], axis=-1)
    low = np.zeros(th.shape)
    high = pi / ray.max(axis=-1)
    for _ in range(50):
        mid = (low + high) / 2
        inside = (-2 * np.cos(mid[..., None] * ray) @ np.array(hops)) < e_f
        low = np.where(inside, mid, low)
        high = np.where(inside, high, mid)
    pt = low[..., None] * ray
    p00, p10, p11, p01 = pt[:-1, :-1], pt[1:, :-1], pt[1:, 1:], pt[:-1, 1:]
    vec = np.concatenate([np.cross(p10 - p00, p11 - p00).reshape(-1, 3),
                          np.cross(p11 - p00, p01 - p00).reshape(-1, 3)]) / 2
    centre = np.concatenate([(p00 + p10 + p11).reshape(-1, 3),
                             (p00 + p11 + p01).reshape(-1, 3)]) / 3
    area = np.linalg.norm(vec, axis=1)
    keep = area > 1e-13
    return area[keep], vec[keep] / area[keep, None], centre[keep]


cubic, ortho = (1.0, 1.0, 1.0), (1.0, 0.8, 1.2)
area_c, normal_c, _ = fermi_facets(cubic, -2.5)
S_cubic = 8 * area_c.sum()
sig_cubic = 2 * zone_sum(cubic, -2.5)
law_cubic = S_cubic / (12 * pi**3)
assert np.allclose(sig_cubic, law_cubic, rtol=2e-3)

area_o, _, centre_o = fermi_facets(ortho, -3.4)
S_ortho = 8 * area_o.sum()
sig_ortho = 2 * zone_sum(ortho, -3.4)
law_ortho = S_ortho / (12 * pi**3)
assert abs(sig_ortho.mean() / law_ortho - 1) < 2e-3
assert sig_ortho.max() / sig_ortho.min() > 1.05   # single axes see the shape

# Constant relaxation time (tau = 1): the mean path is area weighted.
speed_o = np.linalg.norm(2 * np.array(ortho) * np.sin(centre_o), axis=1)
mean_path = np.sum(area_o * speed_o) / area_o.sum()
sig_tau = 2 * zone_sum(ortho, -3.4, path=lambda speed: speed)
assert abs(sig_tau.mean() / (law_ortho * mean_path) - 1) < 2e-3

# Spin-split metal with a different mean free path for each spin.
S_minor = 8 * fermi_facets(cubic, -4.0)[0].sum()
sig_spin = 10 * zone_sum(cubic, -2.5) + 4 * zone_sum(cubic, -4.0)
S_mean = (S_cubic + S_minor) / 2
path_spin = (10 * S_cubic + 4 * S_minor) / (S_cubic + S_minor)
assert np.allclose(sig_spin, S_mean * path_spin / (12 * pi**3), rtol=2e-3)


# ---------- round wire ----------
def path_factor(sin_t, kappa, p=0.0):
    """Cross-section average of the surviving fraction of the free path."""
    ell = np.maximum(np.atleast_1d(sin_t), 1e-9)[:, None] / kappa
    chord = np.cos(angle)[None, :]
    decay = np.exp(-chord / ell)
    wall = (1 - p) / (1 - p * decay)
    return 1 - 4 / pi * np.sum(angle_w * chord * wall * ell * (1 - decay),
                              axis=1)


def wire_factor(kappa, p=0.0):
    """F: wire conductivity over bulk conductivity."""
    s, c = np.sin(angle), np.cos(angle)
    return 3 * np.sum(angle_w * s * c**2 * path_factor(s, kappa, p))


def flight_simulation(kappa, p, count=300000, seed=7):
    """Monte Carlo flights in a cylinder of unit diameter."""
    rng = np.random.default_rng(seed)
    lam = 1 / kappa
    pos = np.stack([0.5 * np.sqrt(rng.random(count)), np.zeros(count)], axis=1)
    phi = 2 * pi * rng.random(count)
    direction = np.stack([np.cos(phi), np.sin(phi)], axis=1)
    uz = rng.uniform(-1, 1, count)
    left = rng.exponential(lam, count)
    travelled = np.zeros(count)
    live = np.arange(count)
    while live.size:
        x, c = pos[live], direction[live]
        b = np.sum(x * c, axis=1)
        root = np.maximum(b**2 + 0.25 - np.sum(x**2, axis=1), 0)
        flat = -b + np.sqrt(root)
        to_wall = flat / np.sqrt(1 - uz[live]**2)
        step = np.minimum(left[live], to_wall)
        travelled[live] += step
        hit = left[live] > to_wall
        left[live] -= step
        new = x + c * flat[:, None]
        unit = new / np.linalg.norm(new, axis=1)[:, None]
        pos[live] = new
        direction[live] = c - 2 * np.sum(c * unit, axis=1)[:, None] * unit
        live = live[hit & (rng.random(live.size) < p)]
    sample = 3 * uz**2 * travelled / lam
    return sample.mean(), sample.std() / np.sqrt(count)


mc_diffuse, err_diffuse = flight_simulation(1.0, 0.0)
mc_half, err_half = flight_simulation(1.0, 0.5)
assert abs(mc_diffuse - wire_factor(1.0)) < 5 * err_diffuse
assert abs(mc_half - wire_factor(1.0, 0.5)) < 5 * err_half
assert abs(wire_factor(1e-3) / 1e-3 - 1) < 5e-3
assert abs((1 / wire_factor(200.0) - 1) * 200 - 0.75) < 0.01

# Thin-wire series; the first omitted term is of order kappa^4 log(kappa).
kappa_thin = 0.1
log_term = np.log(1 / kappa_thin) + 2 * np.log(2) + 0.25 - np.euler_gamma
series = (kappa_thin - 3 / 8 * kappa_thin**2 * log_term
          - 2 / 15 * kappa_thin**3)
assert abs(series / wire_factor(kappa_thin) - 1) < 5e-4

# Coefficient C in rho_wire = rho + C*rho*lam/d.
kappas = np.logspace(-2, 2, 60)
coef = np.array([(1 / wire_factor(q) - 1) * q for q in kappas])
assert coef.min() > 0.75 and coef.max() < 1.08

# Orientation average on the warped surface, thin wire.
kappa_test = 0.3
area_w, normal_w, _ = fermi_facets(cubic, -2.5, n=60)
theta_tab = np.linspace(0, pi / 2, 2000)
kernel = np.cos(theta_tab)**2 * path_factor(np.sin(theta_tab), kappa_test)


def surface_mean(axis):
    mu = np.clip(np.abs(normal_w @ axis), 0, 1)
    value = np.interp(np.arccos(mu), theta_tab, kernel)
    return np.sum(area_w * value) / area_w.sum()


zs, zw = np.polynomial.legendre.leggauss(24)
averaged, projected = 0.0, 0.0
for z, w in zip(zs, zw):
    for az in 2 * pi * (np.arange(24) + 0.5) / 24:
        r = np.sqrt(1 - z * z)
        axis = np.array([r * np.cos(az), r * np.sin(az), z])
        averaged += w / 48 * surface_mean(axis)
        projected += w / 48 * np.sum(area_w * np.abs(normal_w @ axis)) / 2
assert abs(3 * averaged / wire_factor(kappa_test) - 1) < 3e-3
assert abs(projected / area_w.sum() - 0.25) < 1e-3
along_001 = 3 * surface_mean(np.array([0.0, 0.0, 1.0]))
signs = [(1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1)]
along_111 = 3 * np.mean([surface_mean(np.array(s) / np.sqrt(3))
                         for s in signs])
assert abs(along_111 / along_001 - 1) > 0.01


# ---------- grain boundaries: incoherent chain of barriers ----------
def chain_transmission(refl, count):
    """Solve right-going a[0..N] and left-going b[0..N] fluxes."""
    size = count + 1
    mat, rhs = np.zeros((2 * size, 2 * size)), np.zeros(2 * size)
    mat[0, 0], rhs[0] = 1, 1
    mat[1, 2 * size - 1] = 1
    for i in range(count):
        row = 2 + 2 * i
        mat[row, i + 1], mat[row, i] = 1, -(1 - refl)
        mat[row, size + i + 1] = -refl
        mat[row + 1, size + i], mat[row + 1, i] = 1, -refl
        mat[row + 1, size + i + 1] = -(1 - refl)
    return np.linalg.solve(mat, rhs)[count]


t_chain = chain_transmission(0.3, 12)
assert abs((1 - t_chain) / t_chain - 12 * 0.3 / 0.7) < 1e-9

# ---------- example: Cu, Ru, Co ----------
UNIT = 1e-17                               # ohm m^2 in one micro-ohm cm nm
PREF = 12 * pi**3 * const.hbar / const.e**2 * 1e-18 / UNIT
a_cu = 0.36                                # nm, rough fcc lattice constant
density = 4 / a_cu**3                      # nm^-3, one electron per atom
k_f = (3 * pi**2 * density)**(1 / 3)
area = {"Cu": 4 * pi * k_f**2, "Ru": 3300.0, "Co": 2500.0}   # nm^-2
rho0 = {"Cu": 1.7, "Ru": 7.5, "Co": 6.0}   # micro-ohm cm, rough, 300 K
liner = {"Cu": 2.0, "Ru": 0.0, "Co": 1.0}  # nm per side, rough
bare = {m: 0.0 for m in area}
product = {m: PREF / area[m] for m in area}
mfp = {m: product[m] / rho0[m] for m in area}

v_f = const.hbar * k_f * 1e9 / const.m_e
drude = const.m_e * v_f / (density * 1e27 * const.e**2) / UNIT
assert abs(drude / product["Cu"] - 1) < 1e-9


def wire_rho(m, d, p=0.0, refl=0.0, heat=1.0, scale=None):
    """Wire resistivity; grain size equals the wire diameter."""
    bulk = rho0[m] * heat
    prod = product[m] / (scale or {}).get(m, 1.0)
    rho = bulk / wire_factor(d * bulk / prod, p)
    return rho + 4 / 3 * refl / (1 - refl) * prod / d


def line_res(m, opening, liners=liner, **opts):
    """Resistance per length in ohm per micrometre."""
    d = opening - 2 * liners[m]
    return wire_rho(m, d, **opts) / (pi * d**2 / 4) * 1e4


def crossover(m1, m2, liners=liner, **opts):
    """Opening at which two metals give equal line resistance."""
    start = 2 * max(liners[m1], liners[m2]) + 0.1
    return brentq(lambda w: np.log(line_res(m1, w, liners, **opts)
                                   / line_res(m2, w, liners, **opts)),
                  start, 300.0)


assert product["Ru"] < product["Co"] < product["Cu"]
worst = 0.9 / 1.1                          # ten percent error in each area
assert area["Ru"] / area["Cu"] * worst > 1
assert area["Ru"] / area["Co"] * worst > 1
assert area["Co"] / area["Cu"] * worst < 1     # Co against Cu is unresolved
assert line_res("Ru", 10) < line_res("Co", 10) < line_res("Cu", 10)
assert line_res("Cu", 40) < min(line_res("Ru", 40), line_res("Co", 40))

aniso = 1.35                               # rough Ru axis-to-plane ratio
in_plane, on_axis = 3 / (2 + aniso), 3 * aniso / (2 + aniso)
cases = {
    "baseline": {},
    "grain boundaries, reflection 0.3": {"refl": 0.3},
    "specularity 0.5": {"p": 0.5},
    "373 K, bulk rho taken as linear in T": {"heat": 373 / 300},
    "Ru current in basal plane": {"scale": {"Ru": in_plane}},
    "Ru current along hexagonal axis": {"scale": {"Ru": on_axis}},
    "areas: Ru -10%, Cu +10%": {"scale": {"Ru": 0.9, "Cu": 1.1}},
}

# Transverse modes of a 10 nm copper wire against the projected-area count.
k_r = k_f * 5.0
modes = 0
for m in range(int(k_r) + 1):
    value = jv(m, np.linspace(max(m, 0.5), k_r, 4000))
    zeros = np.count_nonzero(value[1:] * value[:-1] < 0)
    modes += zeros * (1 if m == 0 else 2)
area_modes = area["Cu"] / 4 * (pi * 25.0) / (4 * pi**2)
assert abs(modes / (area_modes - k_r / 2) - 1) < 0.03

d_cu = 10 - 2 * liner["Cu"]
rho_liner = 200.0                          # micro-ohm cm, rough
g_liner = pi / 4 * (10**2 - d_cu**2) / rho_liner
g_core = pi / 4 * d_cu**2 / wire_rho("Cu", d_cu)
omega = 2 * pi * 10e9
skin = np.sqrt(2 * rho0["Cu"] * 1e-8 / (const.mu_0 * omega)) * 1e9
omega_tau = omega * mfp["Cu"] * 1e-9 / v_f

print(f"cubic model: sigma/lam zone sum {sig_cubic[0]:.5f}, "
      f"area law {law_cubic:.5f} a.u.")
print(f"orthorhombic sigma/lam x,y,z: {sig_ortho[0]:.5f} {sig_ortho[1]:.5f} "
      f"{sig_ortho[2]:.5f} a.u.")
print(f"  their mean {sig_ortho.mean():.5f}, area law {law_ortho:.5f} a.u.")
print(f"F(1), diffuse: {wire_factor(1.0):.4f}; "
      f"simulation {mc_diffuse:.4f} +- {err_diffuse:.4f}")
print(f"F(1), p = 0.5: {wire_factor(1.0, 0.5):.4f}; "
      f"simulation {mc_half:.4f} +- {err_half:.4f}")
print(f"F({kappa_thin}): quadrature {wire_factor(kappa_thin):.6f}, "
      f"thin-wire series {series:.6f}")
print(f"C for d/lam from 0.01 to 100: {coef.min():.3f} to {coef.max():.3f}, "
      f"peak near d/lam = {kappas[coef.argmax()]:.2f}")
print(f"warped surface, d/lam = {kappa_test}: F [001] {along_001:.4f}, "
      f"[111] {along_111:.4f}")
print(f"  orientation mean {3 * averaged:.4f}, "
      f"sphere {wire_factor(kappa_test):.4f}")
print(f"12 pi^3 hbar/e^2 = {PREF:.0f} micro-ohm cm nm per nm^2")
print(f"Cu: lattice constant {a_cu} nm (rough), k_F {k_f:.2f} nm^-1")
for m in area:
    print(f"{m}: area {area[m]:.0f} nm^-2, bulk rho {rho0[m]} micro-ohm cm, "
          f"liner {liner[m]} nm")
    print(f"  rho*lam {product[m]:.1f} micro-ohm cm nm = "
          f"{product[m] * UNIT:.2e} ohm m^2, lam {mfp[m]:.1f} nm")
    print(f"  bare 10 nm wire: rho {wire_rho(m, 10):.1f} micro-ohm cm")
print(f"area ratios: Ru/Cu {area['Ru'] / area['Cu']:.2f}, "
      f"Co/Cu {area['Co'] / area['Cu']:.2f}, "
      f"Ru/Co {area['Ru'] / area['Co']:.2f}")
print(f"ratio needed to survive 10% area errors: {1 / worst:.2f}")
for opening in (10, 20, 40):
    row = ", ".join(f"{m} {line_res(m, opening):.0f}" for m in area)
    print(f"opening {opening} nm, ohm per micrometre: {row}")
print(f"no liners: Ru beats Cu below {crossover('Cu', 'Ru', bare):.1f} nm, "
      f"Co beats Cu below {crossover('Cu', 'Co', bare):.1f} nm")
print(f"with liners: Co beats Cu below {crossover('Cu', 'Co'):.1f} nm, "
      f"Ru beats Co below {crossover('Co', 'Ru'):.1f} nm")
print("with liners, Ru beats Cu below this opening; Cu/Ru resistance at 10 nm:")
for name, opts in cases.items():
    ratio = line_res("Cu", 10, **opts) / line_res("Ru", 10, **opts)
    print(f"  {name}: {crossover('Cu', 'Ru', **opts):.1f} nm; {ratio:.2f}")
print(f"rough Ru axis-to-plane ratio of sigma/lam: {aniso}")
print(f"Cu liner (rough {rho_liner:.0f} micro-ohm cm) conductance over core, "
      f"10 nm opening: {g_liner / g_core:.3f}")
print(f"modes in bare 10 nm Cu wire: {modes}, from area {area_modes:.0f}")
print(f"bulk Cu at 10 GHz: skin depth {skin:.0f} nm, "
      f"omega*tau {omega_tau:.1e}")
print("done: every assertion held")
```

Printed output:

```
cubic model: sigma/lam zone sum 0.15371, area law 0.15371 a.u.
orthorhombic sigma/lam x,y,z: 0.10856 0.08160 0.13187 a.u.
  their mean 0.10735, area law 0.10734 a.u.
F(1), diffuse: 0.4929; simulation 0.4925 +- 0.0016
F(1), p = 0.5: 0.7023; simulation 0.7018 +- 0.0022
F(0.1): quadrature 0.087265, thin-wire series 0.087260
C for d/lam from 0.01 to 100: 0.756 to 1.062, peak near d/lam = 0.31
warped surface, d/lam = 0.3: F [001] 0.1637, [111] 0.2826
  orientation mean 0.2202, sphere 0.2203
12 pi^3 hbar/e^2 = 152857 micro-ohm cm nm per nm^2
Cu: lattice constant 0.36 nm (rough), k_F 13.64 nm^-1
Cu: area 2338 nm^-2, bulk rho 1.7 micro-ohm cm, liner 2.0 nm
  rho*lam 65.4 micro-ohm cm nm = 6.54e-16 ohm m^2, lam 38.5 nm
  bare 10 nm wire: rho 8.6 micro-ohm cm
Ru: area 3300 nm^-2, bulk rho 7.5 micro-ohm cm, liner 0.0 nm
  rho*lam 46.3 micro-ohm cm nm = 4.63e-16 ohm m^2, lam 6.2 nm
  bare 10 nm wire: rho 12.1 micro-ohm cm
Co: area 2500 nm^-2, bulk rho 6.0 micro-ohm cm, liner 1.0 nm
  rho*lam 61.1 micro-ohm cm nm = 6.11e-16 ohm m^2, lam 10.2 nm
  bare 10 nm wire: rho 12.3 micro-ohm cm
area ratios: Ru/Cu 1.41, Co/Cu 1.07, Ru/Co 1.32
ratio needed to survive 10% area errors: 1.22
opening 10 nm, ohm per micrometre: Cu 4664, Ru 1537, Co 2780
opening 20 nm, ohm per micrometre: Cu 300, Ru 306, Co 366
opening 40 nm, ohm per micrometre: Cu 35, Ru 67, Co 66
no liners: Ru beats Cu below 3.3 nm, Co beats Cu below 0.7 nm
with liners: Co beats Cu below 15.7 nm, Ru beats Co below 35.3 nm
with liners, Ru beats Cu below this opening; Cu/Ru resistance at 10 nm:
  baseline: 19.7 nm; 3.03
  grain boundaries, reflection 0.3: 23.6 nm; 3.66
  specularity 0.5: 13.6 nm; 1.76
  373 K, bulk rho taken as linear in T: 18.1 nm; 2.75
  Ru current in basal plane: 19.2 nm; 2.89
  Ru current along hexagonal axis: 20.4 nm; 3.27
  areas: Ru -10%, Cu +10%: 18.1 nm; 2.67
rough Ru axis-to-plane ratio of sigma/lam: 1.35
Cu liner (rough 200 micro-ohm cm) conductance over core, 10 nm opening: 0.117
modes in bare 10 nm Cu wire: 1129, from area 1163
bulk Cu at 10 GHz: skin depth 656 nm, omega*tau 1.5e-03
done: every assertion held
```
